# Phonon thermal resistance and sound attenuation at the Curie point of EuO

## Statement

Let $W=1/\lambda$ be the thermal resistivity, $\lambda$ the thermal conductivity, $t=(T-T_c)/T_c$, $\xi=\xi_0|t|^{-\nu}$ the correlation length, and $u(T)$ the magnetic energy density counted from its value at $T_c$, so that $du/dT=C_{mag}$ per volume. Exchange striction couples the strain $\varepsilon$ to the exchange energy density $e$ through $H'=g\int \varepsilon\,e\,d^3r$, with dimensionless $g$.

**1. Heat transport.** If phonons with $q\xi\gg1$ carry the heat, then to first order in the change of their scattering rates

$$W=W_c+b\,u(T)+s\,(T-T_c),\qquad \frac{dW}{dT}=b\,C_{mag}+s .$$

With $C_{mag}=C_0+A_\pm|t|^{-\alpha}$ the singular part of $W$ varies as $|t|^{1-\alpha}$.

**2. Sound.** Let the magnetic energy relax by heat transfer to the lattice, with a constant coefficient $\gamma$ per volume, and let $C_L$ be the lattice specific heat per volume. If $q\xi\ll1$ and the sound frequency $\omega$ lies far below the rate of this relaxation, the magnetic amplitude attenuation per length is

$$a=\frac{g^2\omega^2\,T\,C_r^2}{2\rho v^3\gamma},\qquad C_r=\frac{C_{mag}C_L}{C_{mag}+C_L},$$

where $\rho$ is the density and $v$ the sound velocity. For $\alpha<0$ this expression tends to a finite limit as $T\to T_c$, and its leading singular part varies as $|t|^{-\alpha}$. It gives the attenuation at those temperatures where $q\xi\ll1$.

**3. Inversion.** Resistivities and energies on both sides of $T_c$ give $b$ and $s$ without knowledge of $\alpha$. Attenuations and specific heats give the exponent $n$ in $a/T\propto C_r^{\,n}$, for which the second statement requires $n=2$.

## Problem

The data below are made for this exercise and rounded. The Curie temperature is 69.3 K (compiled value, arXiv:1003.2039). The energies come from integrating the magnetic specific heat.

| $T$ (K) | $u$ (J/cm³) | $W$ (cm K/W) |
|---|---|---|
| 68.3 | −1.141 | 10.62 |
| 68.7 | −0.715 | 10.38 |
| 69.1 | −0.258 | 10.15 |
| 69.5 | 0.188 | 9.90 |
| 69.9 | 0.473 | 9.81 |
| 70.3 | 0.711 | 9.73 |

The standard errors are 0.01 cm K/W in each $W_i$ and 0.005 J/cm³ in each $u_i$, all independent.

Longitudinal sound of 50 MHz, with the nonmagnetic attenuation subtracted, and the magnetic specific heat give above $T_c$:

| $T-T_c$ | $d$ | $2d$ | $4d$ | $8d$ |
|---|---|---|---|---|
| $C_{mag}$ (J/(cm³ K)) | 0.676 | 0.555 | 0.424 | 0.281 |
| $a$ (1/m) | 8.3 | 6.3 | 4.7 | 2.5 |

Here $d$ = 0.5 K. Each attenuation has an independent relative standard error of 4 percent, and the temperatures and specific heats in this table are taken as free of error. The lattice specific heat is assumed to be $C_L$ = 1 J/(cm³ K), constant over the table.

Find $b$, $s$ and $n$ with their errors.

## Solution

**Regimes.** Rock salt has four formula units per cubic cell. The lattice constant 5.144 Å (compiled value, Söllinger 2010) and the masses 151.964 amu and 15.999 amu give the density $\rho$ = 8.20 g/cm³. With $C_{11}$ = 192 GPa at 78 K (compiled value, Ultrasonic Propagation in EuO, J. Appl. Phys. 1969), taken over to $T_c$, longitudinal waves along [100] have $v=\sqrt{C_{11}/\rho}$ = 4.84 km/s.

For linear dispersion, a phonon of energy $k_BT_c$ on this branch has $q=k_BT_c/\hbar v$ = 1.87 nm⁻¹. Let $\xi_0$ = 0.3 nm be an assumed amplitude, taken as equal on the two sides. The assumed static exponent $\alpha$ = −0.12 gives $\nu=(2-\alpha)/3$ = 0.707 by hyperscaling in three dimensions. At the outermost temperatures of the first table $q\xi$ = 11.2, and closer to $T_c$ it is larger. For the sound wave, sent along [100], $q\xi$ = 6.35 × 10⁻⁴ at $T-T_c=d$, and further away it is smaller. The condition on the relaxation rate remains a premise.

**Resistivity.** Put $x_i=T_i-\bar T$, where bars denote means over the six temperatures, and

$$m=\frac{\sum x_iu_i}{\sum x_i^2},\qquad r_i=u_i-\bar u-m x_i .$$

The $r_i$ are what remains of the energies after a straight line is removed. Least squares gives

$$b=\frac{\sum r_iW_i}{\sum r_i^2},\qquad s=\frac{\sum x_iW_i}{\sum x_i^2}-b\,m .$$

The errors follow from

$$\sigma^2=\sigma_W^2+b^2\sigma_u^2,\qquad \sigma_b^2=\frac{\sigma^2}{\sum r_i^2},\qquad \sigma_s^2=\sigma^2\left(\frac1{\sum x_i^2}+\frac{m^2}{\sum r_i^2}\right).$$

The data yield $m$ = 0.948 J/(cm³ K) and $(\sum r_i^2)^{1/2}$ = 0.192 J/cm³. Hence

- $b$ = −0.823 cm⁴ K/(W J), with standard error 0.056;
- $s$ = 0.322 cm/W, with standard error 0.054.

The magnitude of $b$ exceeds ten standard errors. Its sign means that the magnetic term lowers $W$ as the energy rises. The sum of squared residuals divided by $\sigma^2$ is 3.01, against an expectation of 3 for six data and three fitted constants.

**Attenuation.** Let $c_i$ be $\ln C_r$ at the temperature $T_i$ of the second table, minus its mean over the four temperatures. The least-squares slope of $\ln(a/T)$ against $\ln C_r$ and its error are

$$n=\frac{\sum c_i\ln(a_i/T_i)}{\sum c_i^2},\qquad \sigma_n=\frac{\sigma_r}{\left(\sum c_i^2\right)^{1/2}},$$

with $\sigma_r$ the relative error of one attenuation. The result is $n$ = 2.02 with standard error 0.087. The value $n=2$ lies within one standard error. The value $n=1$, which would follow from a relaxation time independent of temperature, lies more than five away.

## Proof of the resistivity law

**Phonon damping.** The coupling adds $g\,e$ to the stress. Let $\chi(q,\omega)$ be the response of $e$ to a field $h$ that enters the energy as $-\int h\,e\,d^3r$. Here $h=-g\varepsilon$, so $e=-g\chi\varepsilon$. For waves $e^{i(qr-\omega t')}$, with $t'$ the time, the equation of motion becomes

$$\omega^2=q^2\left(v^2-\frac{g^2}{\rho}\chi(q,\omega)\right).$$

For weak damping, the imaginary part $\chi''$ gives the decay rate of phonon energy

$$\Gamma_{mag}(q)=\frac{g^2q^2}{\rho\,\omega}\,\chi''(q,\omega).$$

**Short distances.** A phonon with $q\xi\gg1$ probes correlations over distances much shorter than $\xi$. The premise is the short-distance expansion: at fixed $q$ and $\omega$, the leading singular temperature dependence of $\chi''$ is a coefficient times the singular part of the local energy density, and the rest is regular in $T$.

The static counterpart of this expansion follows explicitly for a Gaussian field $\varphi$. Above $T_c$, let $\kappa=1/\xi\propto t^{1/2}$ and $G(r)=e^{-\kappa r}/4\pi r$. The energy operator is proportional to $\varphi^2$, whose correlation function is proportional to $G^2$. Its Fourier transform is

$$E(q)=\int G^2e^{i\mathbf q\cdot\mathbf r}d^3r=\frac{1}{4\pi q}\arctan\frac{q}{2\kappa}=\frac1{8q}-\frac{\kappa}{2\pi q^2}+\dots\quad(\kappa\ll q).$$

The local average changes by

$$\delta\langle\varphi^2\rangle=\int\frac{d^3k}{(2\pi)^3}\left(\frac1{k^2+\kappa^2}-\frac1{k^2}\right)=-\frac{\kappa}{4\pi}.$$

Thus $E(q)=1/8q+(2/q^2)\,\delta\langle\varphi^2\rangle$ to first order in $\kappa/q$. The singular term varies as $t^{1/2}$. In this model $E(0)=1/(8\pi\kappa)\propto t^{-1/2}$ gives the singular specific heat, so $\alpha=1/2$ and the exponent is indeed $1-\alpha$.

**From rates to resistivity.** Let independent phonon modes $j$ contribute $K_j/\Gamma_j$ to $\lambda$, where $\Gamma_j$ includes nonmagnetic scattering. Near $T_c$ write $\Gamma_j=\Gamma_{j0}+\Gamma_{j1}u+\Gamma_{j2}(T-T_c)$, and take $K_j$ as constant. Expanding $W=1/\lambda$ to first order gives the stated law with

$$b=\frac{\sum_jK_j\Gamma_{j1}/\Gamma_{j0}^2}{\left(\sum_jK_j/\Gamma_{j0}\right)^2}.$$

A linear temperature dependence of $K_j$ changes $s$ and leaves $b$ as it is. Integrating $C_{mag}$ from $T_c$ gives

$$u=C_0(T-T_c)\pm\frac{A_\pm T_c}{1-\alpha}|t|^{1-\alpha},$$

with the upper sign above $T_c$. This proves the first statement.

## Proof of the attenuation law

At low frequency and $q\xi\ll1$, $\chi''=\omega L$. The classical fluctuation-dissipation theorem gives $L=(k_BT)^{-1}\int_0^\infty S(t')\,dt'$, where $S(t')$ is the space integral of the correlation function of the relaxing part of $e$. Solving the wave equation for complex $q$ at real $\omega$ yields, for weak damping,

$$a=\mathrm{Im}\,q=\frac{g^2\omega^2L}{2\rho v^3}.$$

The space integral of $e$ is the exchange Hamiltonian, which the exchange dynamics conserves. It relaxes by heat transfer to the lattice. The premises are that the magnetic energy is the exchange energy, that spins and lattice each have a temperature, $T+\delta T_s$ and $T+\delta T_L$, that heat flows between them at the rate $\gamma(\delta T_s-\delta T_L)$ per volume, and that heat conduction over a wavelength is left out. The sum of both energies is then constant, so a deviation $\delta u=C_{mag}\delta T_s=-C_L\delta T_L$ from equilibrium obeys

$$\frac{d\,\delta u}{dt'}=-\gamma\left(\frac1{C_{mag}}+\frac1{C_L}\right)\delta u=-\frac{\gamma}{C_r}\,\delta u .$$

The deviation lowers the entropy per volume by $\delta u^2/(2T^2C_r)$, so its thermal fluctuations have $S(0)=k_BT^2C_r$. Hence

$$L=TC_r\int_0^\infty e^{-\gamma t'/C_r}dt'=\frac{TC_r^2}{\gamma}.$$

With $a$ from above this is the stated attenuation. For $\alpha<0$, $C_{mag}$ tends to $C_0$ at $T_c$. Since $dC_r/dC_{mag}=C_L^2/(C_{mag}+C_L)^2$ is not zero there, the leading singular part of this expression varies as that of $C_{mag}$, with $g$, $\rho$, $v$, $\gamma$ and $C_L$ held constant. This proves the second statement.

## Proof of the error formulas

**Resistivity.** Let the readings deviate from the true values by $\delta W_i$ and $\delta u_i$. Then

$$W_i=\text{const}+b\,u_i+s\,x_i+(\delta W_i-b\,\delta u_i).$$

Since $\sum r_i=\sum r_ix_i=0$ and $\sum r_iu_i=\sum r_i^2$, the estimate of $b$ is off by $\sum r_i(\delta W_i-b\,\delta u_i)/\sum r_i^2$. To first order in the errors its variance is $\sigma^2/\sum r_i^2$. The fitted mean slope $s+bm$ has variance $\sigma^2/\sum x_i^2$ at fixed $m$ and is uncorrelated with $b$, which gives $\sigma_s$ and the covariance $-m\sigma^2/\sum r_i^2$.

Three consequences follow:

- A shift of $T_c$ changes the constant and leaves $b$ and $s$ unchanged.
- An error $c\,(T-T_c)$ in $u$, from a constant error in the subtracted lattice specific heat, leaves $b$ unchanged and shifts $s$ by $-bc$.
- A common factor $1+f$ in all $u_i$ divides $b$ by $1+f$.

**Attenuation.** To first order the logarithms $\ln a_i$ have independent errors $\sigma_r$. They enter $n$ with coefficients $c_i/\sum c_j^2$, whose squares add up to $1/\sum c_i^2$. This gives $\sigma_n$.

A relaxation time $\tau$ independent of temperature would give $L=TC_r\tau$ and hence $n=1$.